## Problem

A square lattice with lattice constant \(a\) is described by the one-band Hubbard model with one electron per site, nearest-neighbour hopping \(t\) and on-site repulsion \(U\gg t\). At low energy it is a spin-1/2 Heisenberg antiferromagnet,
\[
H=J\sum_{\text{bonds}}\mathbf S_r\cdot\mathbf S_{r+d},\qquad J=\frac{4t^2}{U},
\]
up to a constant. Light with photon energy \(\omega<U\) is scattered inelastically.

(a) Derive, to order \(t^2\), the operator by which the light acts on the spins.

(b) Use it to estimate the energy of the two-magnon Raman peak by counting broken bonds in the Néel state, for general spin \(S\) and coordination number \(z\), and then for this lattice.

Units with \(\hbar=1\) are used, and energies are given in eV or in units of \(J\).

## A tempting solution

Light carries almost no momentum and, without spin-orbit coupling, does not change the total spin. It must therefore create two magnons, one on each sublattice. Lowering one spin of the Néel state by one unit changes the \(S^zS^z\) energy of each of its bonds from \(-JS^2\) to \(-JS(S-1)\), which costs \(JS\) per bond and \(zSJ\) per spin. Two magnons cost
\[
2zSJ=4J\qquad (S=\tfrac12,\ z=4).
\]

## Where it fails

The cost of one flip is right. The fault is in doubling it, which assumes that the two flipped spins have no bond in common. Conservation of momentum and spin does not say where the flips sit relative to each other; the scattering operator does. Part (a) therefore cannot be skipped.

## The scattering operator

**Coupling.** The wavelength is much longer than \(a\), so the vector potential is uniform over many sites. It enters through the Peierls phase of each hop. For the bond from \(r\) to \(r+d\), with \(d\) in units of \(a\),
\[
h=-t\left(e^{i\varphi}T+e^{-i\varphi}T^\dagger\right),\qquad T=\sum_\sigma c^\dagger_{r+d,\sigma}c_{r,\sigma},
\]
\[
\varphi=\alpha_i p_i+\alpha_s p_s,\qquad p_i=\mathbf e_i\cdot\mathbf d,\quad p_s=\mathbf e_s\cdot\mathbf d .
\]
Here \(\mathbf e_i,\mathbf e_s\) are the polarizations of the incoming and scattered light, and \(\alpha_i,\alpha_s\) are their dimensionless amplitudes (charge times vector potential times \(a\)). The first belongs to absorption of \(\omega_i\), the second to emission of \(\omega_s\). Expanding to second order in \(\varphi\),
\[
h\simeq -t(T+T^\dagger)-it\varphi(T-T^\dagger)+\tfrac12 t\varphi^2(T+T^\dagger).
\]
These are the ordinary hop, the current vertex and the field-squared vertex. Scattering needs the terms proportional to \(\alpha_i\alpha_s\). Since \(\varphi^2\) contains \(2\alpha_i\alpha_sp_ip_s\), the field-squared vertex contributes \(t\,p_ip_s(T+T^\dagger)\) to their coefficient.

**Projection.** Let \(P\) project on states with one electron on every site. One hop leaves an empty site and a doubly occupied one, at energy \(U\). A second hop restores single occupation only if it returns an electron along the same bond, so each bond can be treated by itself. Write \(r'=r+d\). Moving \(c_{r\sigma}\) to the left past two operators of site \(r'\) gives no sign, hence
\[
T^\dagger T=\sum_{\sigma\sigma'}c^\dagger_{r\sigma'}c_{r\sigma}\,c_{r'\sigma'}c^\dagger_{r'\sigma}
=n_r-\sum_{\sigma\sigma'}c^\dagger_{r\sigma'}c_{r\sigma}\,c^\dagger_{r'\sigma}c_{r'\sigma'} .
\]
With one electron on each site, the last sum exchanges the two spins. The exchange operator is \(+1\) on the triplet and \(-1\) on the singlet, so it equals \(2\mathbf S_r\cdot\mathbf S_{r'}+\tfrac12\). Therefore
\[
PT^\dagger TP=2X,\qquad X=\tfrac14-\mathbf S_r\cdot\mathbf S_{r'} .
\]
Exchanging the names of the two sites gives \(PTT^\dagger P=2X\). Also \(TTP=0\), because after the first hop site \(r\) is empty, and likewise \(T^\dagger T^\dagger P=0\). It follows that
\[
P(T+T^\dagger)^2P=4X,\qquad P(T-T^\dagger)^2P=-4X .
\]
Without light, second-order perturbation theory gives \(-t^2(4X)/U=-JX\) per bond, which is the Heisenberg coupling with \(J=4t^2/U\).

**Two current vertices.** Their product is \((-it)^2p_ip_s(T-T^\dagger)^2\), which projects to \(+4t^2p_ip_sX\). If absorption comes first, the intermediate state lies \(U-\omega_i\) above the available energy; if emission comes first, it lies \(U+\omega_s\) above. Second-order perturbation theory supplies a minus sign:
\[
-4t^2p_ip_sX\left[\frac1{U-\omega_i}+\frac1{U+\omega_s}\right].
\]

**One field-squared vertex and one ordinary hop.** Their product is \(-t^2p_ip_s(T+T^\dagger)^2\), which projects to \(-4t^2p_ip_sX\). If the hop comes first, the denominator is \(U\). If the field-squared vertex comes first, it is \(U-(\omega_i-\omega_s)\simeq U\), because the Raman shift is of order \(J\ll U\). The two orders together give
\[
+4t^2p_ip_sX\,\frac2U .
\]
No other combination of two hopping vertices is proportional to \(\alpha_i\alpha_s\) and returns to singly occupied sites.

**Sum.** Let the Raman shift also be small compared with \(\omega\) and \(U-\omega\), and set \(\omega_i\simeq\omega_s=\omega\). Then
\[
\frac1{U-\omega}+\frac1{U+\omega}-\frac2U=\frac{2U}{U^2-\omega^2}-\frac2U=\frac{2\omega^2}{U(U^2-\omega^2)} .
\]
Multiplying by \(-4t^2p_ip_sX\), using \(4t^2/U=J\) and summing over bonds gives the coefficient of \(\alpha_i\alpha_s\):
\[
R=K\sum_{\text{bonds}}(\mathbf e_i\cdot\mathbf d)(\mathbf e_s\cdot\mathbf d)\left(\mathbf S_r\cdot\mathbf S_{r+d}-\tfrac14\right),\qquad
K=\frac{2J\omega^2}{U^2-\omega^2}.
\]
This is the Fleury-Loudon operator.

The prefactor vanishes for \(\omega\to0\), as it must: a static uniform phase acquired in a hop is cancelled on the return, so it cannot change the exchange. Without the field-squared vertex the prefactor would be \(2JU^2/(U^2-\omega^2)\), which fails this requirement. Close to \(\omega=U\) the derivation breaks down, because the motion of the empty and doubly occupied sites can be neglected only for \(t\ll|U-\omega|\).

**Polarization.** If both polarizations point along the same diagonal of the lattice, all bonds have weight \(\tfrac12\). Then \(R\) is a multiple of \(H\) plus a constant, and there is no inelastic scattering at this order. For crossed diagonal polarizations the weights are \(+\tfrac12\) on \(x\) bonds and \(-\tfrac12\) on \(y\) bonds. The constants cancel, and
\[
R_{B_{1g}}=\frac K2\left(\sum_{x\text{ bonds}}-\sum_{y\text{ bonds}}\right)\mathbf S_r\cdot\mathbf S_{r+d}.
\]
This does not commute with \(H\), and it is the channel in which the two-magnon peak is sought.

## Counting the bonds correctly

The part of \(\mathbf S_r\cdot\mathbf S_{r'}\) that changes the Néel state is \(\tfrac12(S_r^-S_{r'}^++S_r^+S_{r'}^-)\). It lowers the up spin and raises the down spin of the same bond, so **the two flipped spins are neighbours**. The derivation above holds for \(S=\tfrac12\); for larger \(S\) the same bond form of \(R\) is assumed.

Take \(S^z_r=S\to S-1\) and \(S^z_{r'}=-S\to-S+1\). On a bipartite lattice no third site is a neighbour of both, so there are \(2(z-1)\) outer bonds and one shared bond.

- Each outer bond goes from \(-JS^2\) to \(-JS(S-1)\), a cost of \(JS\).
- The shared bond goes from \(-JS^2\) to \(-J(S-1)^2\), a cost of \(J[S^2-(S-1)^2]=J(2S-1)\).

The total is
\[
\Delta E=J\left[2(z-1)S+2S-1\right]=J(2zS-1).
\]
This is lower by \(J\) than the cost of two separated flips. The relative reduction, \(1/(2zS)\), becomes small for large spin or many neighbours. For \(S=\tfrac12\), \(z=4\),
\[
\Delta E=3J .
\]
The picture is simple in this case. Reversing both spins of a bond leaves that bond antiparallel, at no cost. Six outer bonds become parallel, each going from \(-J/4\) to \(+J/4\), and \(6\times J/2=3J\). Two separated flips break eight bonds and cost \(4J\).

## What the estimate means

The count used the \(S^zS^z\) energy alone, but it also fixes an average in the full Heisenberg model. In the \(B_{1g}\) channel the \(S^zS^z\) part of \(R\) cancels on the Néel state between \(x\) and \(y\) bonds, so \(R|\text{Néel}\rangle\) is a superposition of states \(|b\rangle\) with one flipped bond \(b\) each. A single exchange on a bond cannot turn \(|b\rangle\) into a different \(|b'\rangle\):

- If \(b\) and \(b'\) have no common site, the two states differ on four sites.
- If they share a site, the states differ on two sites that are both neighbours of the shared one. These lie on the same sublattice and have no bond between them.

Hence \(H\) has no matrix elements between different \(|b\rangle\), and the mean energy of the packet is \(3J\) above \(\langle\text{Néel}|H|\text{Néel}\rangle\).

A mean is not a peak position. The packet is not an eigenstate, and the real spectrum starts from the correlated ground state, not from the Néel state. On a periodic 16-site cluster, the ground-state energy is \(-11.23J\) against \(-8J\) for the Néel state, a large difference. Diagonalization of this cluster puts its strongest \(B_{1g}\) line at \(2.98J\) above the ground state, with 89% of the weight, while the mean of the spectrum is \(3.24J\). The line lies much nearer to \(3J\) than to \(4J\). Its closeness to \(3J\) is not explained by the counting, and a cluster of this size does not give the line shape of the infinite lattice.

## Worked example

Take the round model parameters \(t=0.3\) eV, \(U=3.6\) eV and \(\omega=1.2\) eV. Then
\[
J=\frac{4(0.3)^2}{3.6}=0.100\ \text{eV},\qquad
K=\frac{2(0.100)(1.2)^2}{(3.6)^2-(1.2)^2}=0.025\ \text{eV}.
\]
Omitting the field-squared vertex would give 0.225 eV, nine times too much at this order. The peak estimate is
\[
3J=0.30\ \text{eV}\approx2420\ \text{cm}^{-1},
\]
whereas separated flips would give 0.40 eV.

The strength of the scattering is less certain than these figures suggest. The numerical check compares \(R\) with the full Hubbard model on a four-site plaquette, summing over all intermediate states. For crossed diagonal polarizations, the inelastic amplitude (the coefficient of \(\alpha_i\alpha_s\)) is 0.0163 eV in the full model and 0.0217 eV from \(R\), so the full value is 25% below the leading-order one. Here \(t/U=1/12\), and the estimated shift is a quarter of \(\omega\), so the assumed small ratios are only moderately small. With \(\omega/U\) held at \(1/3\), the full value is 7% below at \(t/U=0.04\) and 0.1% below at \(t/U=0.005\), as a leading-order result requires.

## What the check program prints

The Python program itself is not reproduced here. It printed:

```
hopping t = 0.300 eV
repulsion U = 3.600 eV
photon energy w = 1.200 eV
exchange J = 0.1000 eV
Raman prefactor K = 0.0250 eV
K / J = 0.2500
prefactor without field-squared vertex = 0.2250 eV
plaquette, crossed diagonal polarizations, at t/U = 0.0833:
  inelastic amplitude, full Hubbard = 0.01627 eV
  inelastic amplitude, spin operator = 0.02165 eV
  ratio full / spin operator = 0.7514
  ratio at t/U = 0.040: 0.93315
  ratio at t/U = 0.020: 0.98263
  ratio at t/U = 0.010: 0.99561
  ratio at t/U = 0.005: 0.99890
largest tested error at t/U = 0.005, relative to K = 1.69e-03
square lattice S=1/2, broken bonds, adjacent flips = 6
square lattice S=1/2, broken bonds, separated flips = 8
cost of adjacent flips = 3.000 J = 0.3000 eV
cost of separated flips = 4.000 J = 0.4000 eV
adjacent-flip estimate = 2419.7 cm^-1
16-site cluster, Neel energy = -8.0000 J
16-site cluster, ground-state energy = -11.2285 J
mean energy of B1g packet above Neel energy = 3.0000 J
strongest B1g line of 16-site cluster = 2.9757 J
share of B1g weight in that line = 0.8908
mean B1g energy above the ground state = 3.2444 J
OK
```
